# Skewness of the potential from a random interface dipole layer

## Problem

Identical point dipoles of moment $p$ lie in a plane, all normal to it and pointing the same way. Their positions form a Poisson process of areal density $n$: occupations of non-overlapping areas are independent. The potential $\phi$ is observed at a fixed point a distance $z>0$ from the plane, on the side to which the dipoles point. The dielectrics are linear, and the plane may itself be the boundary between two of them. Electrodes are first left out.

(a) Find the potential of one dipole and the cumulants of $\phi$.

(b) Calculate the skewness and the excess kurtosis.

(c) Identify when Gaussian statistics fail, in the bulk of the distribution and in its tails, and find what replaces them when the dipoles are very sparse.

(d) Evaluate the results for a dipole layer between SiO$_2$ and HfO$_2$ above a silicon channel. The SiO$_2$ is 1 nm thick, $n=0.5\ \mathrm{nm^{-2}}$, the total potential step is 0.3 V, and the relative permittivities are 3.9 and 20. Estimate what the idealized geometry leaves out.

## Solution

### (a) One dipole and the cumulants

Let $r$ be the lateral distance from a dipole to the observation point. In a uniform medium of permittivity $\varepsilon$,

$$\phi_1(r)=\frac{A z}{(r^2+z^2)^{3/2}},\qquad A=\frac{p}{4\pi\varepsilon}.$$

Now let the dipole sit in medium 1, immediately beside the boundary with medium 2, and point into medium 1. Seen from medium 1, a charge $q$ has an image $q(\varepsilon_1-\varepsilon_2)/(\varepsilon_1+\varepsilon_2)$ at the mirror position. Reflection reverses the order of the two charges of a normal dipole, so the image moment carries an extra minus sign. The two moments coincide in the limit and add to

$$p\left(1-\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}\right)=\frac{2\varepsilon_2\,p}{\varepsilon_1+\varepsilon_2},\qquad\text{so}\qquad A=\frac{p\,\varepsilon_2}{2\pi\varepsilon_1(\varepsilon_1+\varepsilon_2)}.$$

The boundary changes the amplitude $A$ and leaves the dependence on $r$ and $z$ unchanged.

For the statistics, divide the plane into cells of small area $a$. A cell is occupied with probability $na$, up to terms of order $a^2$. Independence makes the characteristic function a product over cells, and its logarithm a sum:

$$\ln\langle e^{ik\phi}\rangle=\sum_{\rm cells}\ln\!\left[1+na\left(e^{ik\phi_1}-1\right)\right]\;\longrightarrow\; n\int\left(e^{ik\phi_1}-1\right)d^2r\quad(a\to0).$$

The cumulants $\kappa_m$ are defined by $\ln\langle e^{ik\phi}\rangle=\sum_m \kappa_m (ik)^m/m!$. Expanding the exponential gives $\kappa_m=n\int\phi_1^m\,d^2r$. With $u=r^2+z^2$ and $d^2r\to 2\pi r\,dr=\pi\,du$,

$$\kappa_m=\pi nA^mz^m\int_{z^2}^{\infty}u^{-3m/2}du=\pi nA^mz^m\,\frac{z^{2-3m}}{3m/2-1}=\frac{2\pi nA^m z^{2-2m}}{3m-2}.$$

Hence

$$\kappa_1=2\pi nA,\qquad \kappa_2=\frac{\pi nA^2}{2z^2},\qquad \kappa_3=\frac{2\pi nA^3}{7z^4},\qquad \kappa_4=\frac{\pi nA^4}{5z^6}.$$

The mean does not depend on $z$, as expected for a uniform dipole sheet without electrodes. Dipoles beyond a radius $R\gg z$ contribute a fraction of order $z/R$ to the mean and of order $(z/R)^4$ to the variance.

Electrodes can change the mean even when they are far away. Take a uniform medium between grounded electrodes, at distance $a$ from the layer on the observer's side and $b$ on the other. The layer has no net charge, so the mean field is the same on both sides, and the mean potential is $(np/\varepsilon)(a-z)/(a+b)$. For distant electrodes this equals $\kappa_1=np/(2\varepsilon)$ only if $a\approx b$. The variance is much less sensitive. If the nearer electrode is at distance $L\gg z$, the electrodes change $\phi_1$ by at most order $A/L^2$, and $\kappa_2$ by a relative amount of at most order $(z/L)^2$.

### (b) Skewness and kurtosis

The skewness is the third central moment divided by the cube of the standard deviation. The third central moment equals $\kappa_3$, so

$$\gamma=\frac{\kappa_3}{\kappa_2^{3/2}}=\frac{2\pi nA^3}{7z^4}\cdot\frac{2^{3/2}z^3}{(\pi n)^{3/2}A^3}=\boxed{\frac{4\sqrt2}{7z\sqrt{\pi n}}}.$$

Both $A$ and the permittivities cancel. On the opposite side of the layer, or for reversed dipoles, $\phi_1$ is negative and $\gamma$ changes sign. The potential energy of an electron, $-e\phi$, also has the opposite skewness to $\phi$.

Let $N=\pi nz^2$, the mean number of dipoles within lateral distance $z$. Then

$$\gamma=\sqrt{\frac{32}{49N}}\approx\frac{0.81}{\sqrt N},\qquad \frac{\kappa_4}{\kappa_2^2}=\frac{\pi nA^4}{5z^6}\cdot\frac{4z^4}{\pi^2n^2A^4}=\frac{4}{5N}.$$

Moving away from the layer makes the potential more Gaussian because more dipoles contribute comparably.

### (c) Failure of Gaussian statistics

**Bulk.** If a skewness up to $\gamma_*$ is tolerated, the condition is

$$N>\frac{32}{49\gamma_*^2}.$$

For $\gamma_*=0.1$ this means $N>65.3$. When $N$ is of order one or less, the bulk of the distribution is visibly asymmetric.

**Tails.** Let $X=(\phi-\kappa_1)/\sqrt{\kappa_2}$, let $g$ be the standard normal density and $Q(t)=\int_t^\infty g\,dx$. To first order in $\gamma$,

$$\langle e^{ikX}\rangle\approx e^{-k^2/2}\left[1+\frac{\gamma}{6}(ik)^3\right].$$

On inversion, a factor $ik$ becomes $-d/dx$, so the density is $g-\gamma g'''/6$. Integrating from $t$ to infinity and using $g''=(t^2-1)g$,

$$P(X>t)\approx Q(t)+\frac{\gamma}{6}(t^2-1)g(t).$$

For large $t$, $g/Q\approx t$, and the correction relative to $Q$ grows as $\gamma t^3/6$. The Gaussian tail therefore needs

$$t\ll\left(\frac{6}{\gamma}\right)^{1/3}\approx1.95\,N^{1/6}.$$

This range widens slowly with $N$. Inverting the full characteristic function at $N=4000$ and $t=4$ gives a tail 1.141 times the Gaussian one; the first-order law gives 1.135. At $N=65.3$, where the skewness has dropped to 0.1, the probability of exceeding three standard deviations is still 1.47 times the Gaussian value.

The lower side fails differently. Every $\phi_1$ is positive, so $\phi$ cannot fall below zero in the open geometry. That floor lies

$$\frac{\kappa_1}{\sqrt{\kappa_2}}=\frac{2\pi nA\,z}{A\sqrt{\pi n/2}}=2\sqrt{2N}$$

standard deviations below the mean, whereas a Gaussian has no floor.

**Sparse dipoles.** Write $v=\phi z^2/A$. One dipole contributes $v_1=(1+r^2/z^2)^{-3/2}$, which lies between 0 and 1. Contributions above a value $y$ come from $r^2<z^2(y^{-2/3}-1)$, so their mean number is $N(y^{-2/3}-1)$. Differentiation gives the density of contributions, $(2N/3)y^{-5/3}$ for $0<y<1$. For the scaled variable $v/N^{3/2}$, the substitution $y=N^{3/2}x$ yields

$$\ln\left\langle e^{-sv/N^{3/2}}\right\rangle=-\frac23\int_0^{N^{-3/2}}(1-e^{-sx})x^{-5/3}dx.$$

As $N\to0$ the upper limit goes to infinity. Integration by parts, with vanishing boundary terms, gives

$$\frac23\int_0^\infty(1-e^{-sx})x^{-5/3}dx=s\int_0^\infty x^{-2/3}e^{-sx}dx=\Gamma(1/3)\,s^{2/3}.$$

The limit is a one-sided stable law of index $2/3$. Typical values of $v$ scale as $N^{3/2}$, but the mean is $2N$, because rare dipoles at lateral distances of order $z$, much less than the typical spacing, carry much of it. In 20,000 random layers with $N=0.01$, the median was 0.20 of the mean, and the average of $e^{-sv/N^{3/2}}$ at $s=0.5$ was 0.184, against 0.185 from the stable law. The formula for $\gamma$ remains true here, but it reports the rare close dipoles and says little about typical points.

### (d) A dipole layer in a gate stack

The total step is $np/\varepsilon_1$, so $p/\varepsilon_1=0.3/0.5=0.6\ \mathrm{V\,nm^2}$. This corresponds to $p=0.129\ e\,\mathrm{nm}$, or 6.2 D. Then

$$A=\frac{0.6\times20}{2\pi\times23.9}=0.0799\ \mathrm{V\,nm^2},\qquad N=\pi\times0.5\times1^2=1.57,$$

$$\sqrt{\kappa_2}=0.0799\sqrt{\frac{\pi\times0.5}{2}}\ \mathrm{V}=71\ \mathrm{mV},\qquad \gamma=\frac{4\sqrt2}{7\sqrt{1.57}}=0.645.$$

Direct sampling of 100,000 random layers gave a skewness of 0.633. The excess kurtosis is 0.51 and the floor lies 3.5 standard deviations below the mean. The probability of exceeding the mean by three standard deviations is 0.0065, nearly five times the Gaussian 0.00135. Falling two below it has probability 0.0025 instead of 0.0228. The upper tail reaches twice its Gaussian value at $t=2.24$.

At this density, $\gamma<0.1$ requires a height above 6.45 nm. At 1 nm height the Poisson formula would require 20.8 dipoles per nm$^2$, more than the roughly 8 sites per nm$^2$ assumed available, so the Poisson model fails first. For sites filled independently with probability $c$, each site contributes $c(1-c)\phi_1^2$ to $\kappa_2$ and $c(1-c)(1-2c)\phi_1^3$ to $\kappa_3$. When the site spacing is well below $z$, the sums become integrals with site density $n/c$, and $\gamma$ is multiplied by

$$\frac{(1-c)(1-2c)}{(1-c)^{3/2}}=\frac{1-2c}{\sqrt{1-c}}.$$

Here $c=0.0625$, and the skewness becomes 0.583.

Unequal moments replace $p^m$ by $\langle p^m\rangle$ in $\kappa_m$, which multiplies $\gamma$ by $\langle p^3\rangle/\langle p^2\rangle^{3/2}$. A Gaussian spread of 30 % raises it to 0.720; reversing 10 % of equal dipoles lowers it to 0.516. Replacing each point dipole by charges $\pm e$ a distance 0.129 nm apart, in a uniform medium, gives 0.646.

The surroundings, together with the depth and spread of the electron, can matter more. Solving the layered electrostatic problem with silicon (relative permittivity 11.7) below the oxide and a metal gate above 2 nm of HfO$_2$ gives the following.

| Potential considered | Std. dev. (mV) | Skewness |
|---|---|---|
| Silicon surface | 42 | 0.53 |
| 1 nm inside silicon | 24 | 0.25 |
| Surface, smeared at 300 K | 31 | 0.27 |
| Surface, smeared at 400 K | 32 | 0.30 |
| 1 nm inside, smeared at 300 K | 22 | 0.19 |
| Surface, linear screening | 14 | 0.87 |

The smearing is a Gaussian average parallel to the surface. Its width in each direction represents the thermal quantum spread of a free electron of mass $m$. The modes of its imaginary-time path have frequencies $\omega_j=2\pi jk_BT/\hbar$, and their variances add to

$$\sum_{j\ge1}\frac{2k_BT}{m\omega_j^2}=\frac{\hbar^2}{2\pi^2mk_BT}\cdot\frac{\pi^2}{6}=\frac{\hbar^2}{12mk_BT}.$$

For $m=0.19$ electron masses the width is 1.14 nm at 300 K and 0.98 nm at 400 K, which is why the hotter case is less smoothed. This is a nondegenerate estimate, while an inversion layer of $10^{13}\ \mathrm{cm^{-2}}$ held in a single subband is degenerate at 300 K, with its chemical potential about $2.3\,k_BT$ above the subband edge. Occupation of higher subbands makes it less so.

In the last row the channel responds with a sheet charge $-C\phi$ at the silicon surface, where $C=e^2\,\partial n_s/\partial\mu$ for a two-dimensional electron gas of areal density $n_s$ and chemical potential $\mu$. At lateral wave number $k$ this competes with a dielectric response that grows with $k$, so it suppresses long wavelengths most. The fluctuations shrink, yet their skewness rises. The charge responds to the screened potential, whose standard deviation is 14 mV. For a single subband, with $\mu$ measured from its edge, $n_s\propto\ln(1+e^{\mu/k_BT})$, which is nearly linear in $\mu$ when the gas is degenerate. Raising the potential by two standard deviations adds 4 % more charge than linear response predicts, and lowering it by two removes 7 % less. Linear response is therefore a fair approximation within this model, although the extra electron charge at both ends of the distribution lowers the skewness by about 0.06 from the value in the table. The estimate is still rough because it counts only the lowest subband, places all the channel charge at the surface and takes the response as local, whereas the electron gas responds more weakly at wave numbers above twice its Fermi wave number, about 1.1 nm$^{-1}$ here. These choices move the last row by more than its digits suggest. With the wave-number-dependent response of the same gas at 300 K, the surface values become about 19 mV and 0.96. Spreading the charge over a subband of mean depth 1 nm and averaging the potential over it gives about 9 mV and 0.56, against 25 mV and 0.28 without screening. Screening raises the skewness in each case, but its value depends on the model.

The local field at the same distance $z$ follows in the same way. From $-\partial\phi_1/\partial z=A(2z^2-r^2)/(r^2+z^2)^{5/2}$, the field directly below one dipole is $2A/z^3=1.6$ MV/cm. The rms fluctuation of the normal field in the open geometry is 0.87 MV/cm. The silicon and the gate raise these values by about half, to 2.4 and 1.3 MV/cm on the oxide side of the silicon surface. All are below a rough SiO$_2$ breakdown field of 10 MV/cm, but they are superposed on the mean oxide field, to which an inversion layer of $10^{13}\ \mathrm{cm^{-2}}$ alone contributes $en_s/\varepsilon_1=4.6$ MV/cm. Closer to the layer, the field below a point dipole rises as the inverse cube of the distance and is eight times larger at 0.5 nm, so these values do not bound the field inside the oxide.

The parameters are rough values for a stack in which lanthanum at the SiO$_2$/HfO$_2$ interface lowers the threshold voltage of an n-channel transistor by a few tenths of a volt. The density and moment of individual dipoles are much less certain than the total step. Real layers also have some thickness, and their positions may be correlated beyond the site exclusion treated above; neither effect is estimated here. In these estimates the depth and spread of the electron lower the skewness, while screening by the channel raises it: the cases in the table run from 0.19 to 0.87 around the ideal 0.645, and these are not bounds. All of them concern the potential at one point; the threshold voltage of a whole transistor involves further averaging over its channel. The numerical output lists the values used.

## Computed results

```
dipole density: 0.50 nm^-2 = 5.0e+13 cm^-2
height z: 1.0 nm; HfO2 thickness: 2.0 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
total dipole step: 0.30 V
dipole moment: 0.1293 e nm = 6.21 D
amplitude A: 0.07991 V nm^2
mean number N within radius z: 1.5708
mean potential, open geometry: 251.0 mV
standard deviation: 70.82 mV
thermal voltage at 300 K: 25.85 mV
skewness, formula: 0.6448; from sampling: 0.633
excess kurtosis: 0.5093
floor below mean: 3.545 standard deviations
P(X>3): exact 0.00654, sampled 0.00630, Gaussian 0.00135
P(X<-2): exact 0.00251, Gaussian 0.02275
upper tail twice Gaussian at t = 2.236
N = 10.0: skewness 0.2556, P(X>3)/Gaussian 2.328
N = 65.3: skewness 0.1000, P(X>3)/Gaussian 1.474
N = 1000.0: skewness 0.0256, P(X>3)/Gaussian 1.114
N = 4000, t = 4: tail ratio exact 1.1411, leading law 1.1350
skewness below 0.1: N > 65.3
  height needed at this density: 6.45 nm
  density needed at this height: 20.79 nm^-2
dilute N = 0.01: Laplace mean at s = 0.5: sampled 0.1841, stable law 0.1850
dilute N = 0.01: median/mean 0.203
neglected effects: standard deviation (mV), skewness
  Si and gate images: 41.82 mV, 0.5321
  images, 1 nm deep in Si: 24.16 mV, 0.2497
  images, smeared at 300 K: 30.66 mV, 0.2717
  images, smeared at 400 K: 32.14 mV, 0.2971
  images, deep and smeared 300 K: 21.57 mV, 0.1901
  images, linear screening: 14.43 mV, 0.8692
thermal smearing width: 1.137 nm (300 K), 0.985 nm (400 K)
electron mass 0.19 m0, valleys 2, sheet density 1.0e+13 cm^-2
screening response / degenerate limit: 0.913
site density 8.0 nm^-2, occupation 0.0625: skewness 0.5827
30 % spread of moments: skewness 0.7196
10 % reversed dipoles: skewness 0.5158
test, 50 % spread and 20 % reversed: sampled 0.493, formula 0.484
finite length 0.129 nm: skewness 0.6462
local normal field: rms 0.87, below one dipole 1.60 MV/cm
rough SiO2 breakdown field: 10 MV/cm
```
